# Quadrupole perturbation of angular correlations in powders for spin 5/2: verification in Python

```python
# Result under test: for spin I=5/2 in a static axial field gradient, randomly oriented,
#   W(theta,t) = 1 + A22 G22(t) P2 + A44 G44(t) P4,
#   G22(t) = 1/5 + 13/35 cos(w0 t) + 10/35 cos(2 w0 t) + 5/35 cos(3 w0 t),
#   w0 = 3 e Q Vzz/(20 hbar) = 6 wQ.
# Symbols: Q quadrupole moment, Vzz gradient, eta asymmetry, tau lifetime, T[q] orthonormal
# rank-2 tensors, s[n] amplitudes, coupling = eQVzz/hbar. Times in ns, frequencies in rad/ns.
# Independent road: lab-frame H = eQ/(2I(2I-1)) sum V_ij I_i I_j is diagonalized on an
# orientation quadrature and Tr[U A U^+ B] is averaged directly.
import numpy as np
import sympy as sp
from sympy.physics.wigner import wigner_3j, wigner_6j
from scipy import constants as sc
from scipy.special import eval_legendre
from scipy.optimize import minimize_scalar

Rat = sp.Rational
I = Rat(5, 2)
ms = [-I + j for j in range(6)]

# ---- exact tensors and amplitudes
Iz = sp.diag(*ms)
Ip = sp.zeros(6, 6)
for j in range(5):
    Ip[j + 1, j] = sp.sqrt(I*(I + 1) - ms[j]*(ms[j] + 1))
raw = {0: 3*Iz*Iz - I*(I + 1)*sp.eye(6), 1: -(Iz*Ip + Ip*Iz), 2: Ip*Ip}
norm2 = {q: sp.simplify((A*A.T).trace()) for q, A in raw.items()}
Ts = {q: raw[q]/sp.sqrt(norm2[q]) for q in raw}
Ts[-1], Ts[-2] = -Ts[1].T, Ts[2].T
for q in range(-2, 3):
    assert sp.simplify(Iz*Ts[q] - Ts[q]*Iz - q*Ts[q]).is_zero_matrix
    if q < 2:
        assert sp.simplify(Ip*Ts[q] - Ts[q]*Ip - sp.sqrt(6 - q*(q + 1))*Ts[q + 1]).is_zero_matrix
share = {(aq, n): Rat(0) for aq in range(3) for n in range(4)}
for q in range(-2, 3):
    for a in range(6):
        for b in range(6):
            share[(abs(q), int(abs(ms[a]**2 - ms[b]**2)/2))] += sp.simplify(Ts[q][a, b]**2)/5
s = [sum(share[(aq, n)] for aq in range(3)) for n in range(4)]

def amps_3j(k):
    out = [Rat(0)]*4
    for m in ms:
        for mp in ms:
            out[int(abs(m*m - mp*mp)/2)] += wigner_3j(I, I, k, mp, -m, m - mp)**2
    return out
s4 = amps_3j(4)
assert s == amps_3j(2) == [Rat(1, 5), Rat(13, 35), Rat(10, 35), Rat(5, 35)]
T = {q: np.array(Ts[q].evalf(20).tolist(), dtype=complex) for q in Ts}

# ---- brute-force machinery
def spin(j):
    m = np.arange(-j, j + 0.5)
    up = np.diag(np.sqrt(j*(j + 1) - m[:-1]*(m[:-1] + 1)), -1).astype(complex)
    return [(up + up.T)/2, (up - up.T)/2j, np.diag(m).astype(complex)]

def rot(a, b, c):
    rz = lambda x: np.array([[np.cos(x), -np.sin(x), 0], [np.sin(x), np.cos(x), 0], [0, 0, 1]])
    ry = np.array([[np.cos(b), 0, np.sin(b)], [0, 1, 0], [-np.sin(b), 0, np.cos(b)]])
    return rz(a) @ ry @ rz(c)

def grid(nc):
    x, w = np.polynomial.legendre.leggauss(6)
    return [(rot(2*np.pi*i/10, np.arccos(xx), 2*np.pi*l/nc), ww/(20*nc))
            for xx, ww in zip(x, w) for i in range(10) for l in range(nc)]
axial, euler, aligned = grid(1), grid(10), [(np.eye(3), 1.0)]

def hamiltonian(j, R, coupling, eta):
    S = spin(j)
    V = R @ np.diag([-(1 - eta)/2, -(1 + eta)/2, 1.0]) @ R.T
    return coupling/(2*j*(2*j - 1))*sum(V[a, b]*S[a] @ S[b] for a in range(3) for b in range(3))

def lines(j, A, B, coupling, orient, eta=0.0):
    fr, am = [], []
    for R, w in orient:
        E, U = np.linalg.eigh(hamiltonian(j, R, coupling, eta))
        fr.append((E[:, None] - E[None, :]).ravel())
        am.append(w*((U.conj().T @ A @ U)*(U.conj().T @ B @ U).T).ravel())
    return np.concatenate(fr), np.concatenate(am)
signal = lambda L, t: float(np.real(np.sum(L[1]*np.exp(-1j*L[0]*t))))
static = lambda L: float(np.real(np.sum(L[1][np.abs(L[0]) < 1e-9])))
direc = lambda th, ph=0.3: np.array([np.sin(th)*np.cos(ph), np.sin(th)*np.sin(ph), np.cos(th)])

def along(j, k, weights):
    U = np.linalg.eigh(sum(a*b for a, b in zip(k, spin(j))))[1]
    return U @ np.diag(weights) @ U.conj().T

def align_op(j, k):
    m = np.arange(-j, j + 0.5)
    d = 3*m*m - j*(j + 1)
    return along(j, k, d/np.linalg.norm(d))

def C2(k):
    p, z = k[0] + 1j*k[1], k[2]
    return {0: 1.5*z*z - 0.5, 1: -np.sqrt(1.5)*z*p, -1: np.sqrt(1.5)*z*np.conj(p),
            2: np.sqrt(0.375)*p*p, -2: np.sqrt(0.375)*np.conj(p)**2}
k1, k2 = direc(0.4, 1.1), direc(1.3, 2.0)
assert np.allclose(align_op(2.5, k2), sum(np.conj(C2(k2)[q])*T[q] for q in T), atol=1e-12)
for q in T:
    for p in T:
        av = sum(w*np.conj(C2(R @ k1)[q])*C2(R @ k2)[p] for R, w in euler)
        assert abs(av - (q == p)*eval_legendre(2, k1 @ k2)/5) < 1e-12

# ---- model parameters and derived formula
Q_barn, Vzz, tau = 0.5, 5e21, 100.0
coupling = sc.e*Q_barn*1e-28*Vzz/sc.hbar*1e-9
w0 = 3*coupling/20
wQ, period = coupling/40, 2*np.pi/w0
G = lambda t, amp=s: sum(float(x)*np.cos(n*w0*t) for n, x in enumerate(amp))
lev = np.linalg.eigvalsh(hamiltonian(2.5, rot(0.3, 0.9, 0.0), coupling, 0.0))[::2]
assert abs(lev[2] - coupling/4) < 1e-12
split = [lev[1] - lev[0], lev[2] - lev[1], lev[2] - lev[0]]
assert np.allclose(split, [w0, 2*w0, 3*w0], rtol=1e-12)

z = np.array([0, 0, 1.0])
Az = align_op(2.5, z)
L22 = lines(2.5, Az, Az, coupling, axial)
c = np.fft.rfft([signal(L22, 2*period*i/32) for i in range(32)])/32
fourier = [c[0].real] + [2*c[2*n].real for n in (1, 2, 3)]
assert np.allclose(fourier, [float(x) for x in s], atol=1e-11)
assert max(abs(c[i]) for i in range(17) if i not in (0, 2, 4, 6)) < 1e-11
assert abs(static(L22) - 0.2) < 1e-11
Lneg = lines(2.5, Az, align_op(2.5, direc(0.7)), -coupling, axial)
Lone = lines(2.5, Az, align_op(2.5, direc(0.7)), coupling, aligned)
for t in (7.0, 33.0, 81.0):
    assert abs(signal(Lneg, t) - G(t)*eval_legendre(2, np.cos(0.7))) < 1e-11
    assert abs(signal(Lone, t) - eval_legendre(2, np.cos(0.7))) < 1e-11

# ---- full cascades from photon helicity weights
def weights(L, J):
    w = [sum(wigner_3j(I, L, J, m, lam, -m - lam)**2 for lam in (1, -1)) for m in ms]
    return [6*x/sum(w) for x in w]
def Fk(k, L, J):
    if k > 2*L:
        return Rat(0)
    return ((-1)**int(J + I - 1)*(2*L + 1)*sp.sqrt((2*I + 1)*(2*k + 1))
            * wigner_3j(L, L, k, 1, -1, 0)*wigner_6j(L, L, k, I, I, J))
def cascade(first, second, th):
    return lines(2.5, along(2.5, z, np.array(weights(*first), float))/6,
                 along(2.5, direc(th), np.array(weights(*second), float)), coupling, axial)
dip, quad = (1, Rat(7, 2)), (2, Rat(1, 2))
Acoef = {}
for name, first in (("dq", dip), ("qq", quad)):
    A2, A4 = (sp.simplify(Fk(k, *first)*Fk(k, *quad)) for k in (2, 4))
    Acoef[name] = (A2, A4)
    for th in (0.5, 1.2, np.pi/2, np.pi):
        Lc, x = cascade(first, quad, th), np.cos(th)
        for t in (0.0, 12.0, 47.0):
            pred = 1 + float(A2)*G(t)*eval_legendre(2, x) + float(A4)*G(t, s4)*eval_legendre(4, x)
            assert abs(signal(Lc, t) - pred) < 1e-11
A22 = Acoef["dq"][0]
assert A22 == -Rat(1, 14) and abs(float(Acoef["qq"][1])) > 0.1

# ---- consequences
xmin = (np.sqrt(130) - 10)/30
tmin, Gmin = np.arccos(xmin)/w0, (20*xmin**3 + 20*xmin**2 - 2*xmin - 3)/35
opt = minimize_scalar(lambda t: signal(L22, t), bounds=(0.1*period, 0.35*period),
                      method="bounded", options={"xatol": 1e-8})
assert abs(opt.x - tmin) < 1e-4 and abs(opt.fun - Gmin) < 1e-10
assert abs(signal(L22, period/2) + 1/35) < 1e-11
H0 = hamiltonian(2.5, np.eye(3), coupling, 0.0)
curv = sum(np.linalg.norm(H0 @ T[q] - T[q] @ H0)**2 for q in T)/10/w0**2
assert abs(curv - 1.4) < 1e-11 and abs((1 - signal(L22, 0.05))/(w0*0.05)**2 - 1.4) < 1e-4
xg, wg = np.polynomial.legendre.leggauss(8)
h = 0.1*tau
Gint_num = sum(w*h/2/tau*np.exp(-t/tau)*signal(L22, t) for i in range(400)
               for t, w in zip(h*(i + 0.5 + xg/2), wg))
Gint = sum(float(x)/(1 + (n*w0*tau)**2) for n, x in enumerate(s))
assert abs(Gint - Gint_num) < 1e-9
core1 = static(lines(1.0, align_op(1.0, z), align_op(1.0, z), coupling, axial))
assert abs(core1 - 0.6) < 1e-11
eta = 0.5
Leta = lines(2.5, Az, Az, coupling, euler, eta)
parts = [lines(2.5, T[q], T[q].conj().T/5, coupling, aligned, eta) for q in T]
assert abs(signal(Leta, 25.0) - sum(signal(P, 25.0) for P in parts)) < 1e-11
core_eta = static(Leta)
assert abs(core_eta - sum(static(P) for P in parts)) < 1e-11 and core_eta > 0.201
le = np.linalg.eigvalsh(hamiltonian(2.5, np.eye(3), coupling, eta))[::2]/wQ
assert np.allclose(le, np.sort(np.roots([1, 0, -28*(3 + eta**2), -160*(1 - eta**2)]).real), atol=1e-10)

# ---- output
print(f"inputs: Q = {Q_barn} b, Vzz = {Vzz:.1e} V/m^2, tau = {tau:.0f} ns")
print("levels E/(hbar wQ), |m|=1/2,3/2,5/2:", np.round(lev/wQ, 6))
print("Tr|raw tensor|^2 for q=0,1,2:", [norm2[q] for q in (0, 1, 2)])
print("|<m+1|{Iz,I+}|m>|^2:", [sp.simplify(raw[1][j + 1, j]**2) for j in range(5)])
print("|<m+2|I+^2|m>|^2:", [sp.simplify(raw[2][j + 2, j]**2) for j in range(4)])
for aq in range(3):
    print(f"weight from |q|={aq} at 0,w0,2w0,3w0:", [share[(aq, n)] for n in range(4)])
print("G22 amplitudes s0..s3 (exact):", s, " times 35:", [35*x for x in s])
print("G22 amplitudes, Fourier of powder sum:", np.round(fourier, 6))
print("G44 amplitudes (exact):", s4)
print(f"eQVzz = {coupling*1e9*sc.hbar/sc.e*1e9:.2f} neV")
print(f"nuQ = {coupling*1e3/(2*np.pi):.3f} MHz, wQ = {wQ*1e3:.4f} Mrad/s")
print("w1,w2,w3 = " + ", ".join(f"{x*1e3:.3f}" for x in split) + " Mrad/s")
print(f"w0/2pi = {w0*1e3/(2*np.pi):.4f} MHz, period = {period:.3f} ns")
print("gamma1 weights, m=1/2,3/2,5/2 (mean 1):", weights(*dip)[3:])
print("gamma2 weights, m=1/2,3/2,5/2 (mean 1):", weights(*quad)[3:])
print(f"F2(gamma1) = {float(Fk(2, *dip)):.5f}, F2(gamma2) = {float(Fk(2, *quad)):.5f}")
print(f"cascade 7/2-5/2-1/2: A22 = {A22} = {float(A22):.5f}, A44 = {Acoef['dq'][1]}")
print("cascade 1/2-5/2-1/2: A22, A44 =", Acoef["qq"])
L180, L90 = cascade(dip, quad, np.pi), cascade(dip, quad, np.pi/2)
for t in (0.0, 10.0, 20.0, tmin, period/2, period):
    a, b = signal(L180, t), signal(L90, t)
    ratio = 2*(a - b)/(a + 2*b)
    assert abs(ratio - float(A22)*G(t)) < 1e-11
    print(f"t={t:7.3f} ns w0t={w0*t:.4f} rad G22={G(t):+.5f} W180={a:.5f} W90={b:.5f} R={ratio:+.5f}")
print(f"minimum: cos(w0 t) = {xmin:.5f}, t = {tmin:.3f} ns, G22 = {Gmin:.5f}")
print(f"short-time coefficient of (w0 t)^2: {curv:.5f}")
print(f"w0*tau = {w0*tau:.4f}")
print("integrated terms n=0..3:", np.round([float(x)/(1 + (n*w0*tau)**2) for n, x in enumerate(s)], 5))
print(f"time-integrated G22 = {Gint:.5f} (quadrature {Gint_num:.5f})")
print(f"hard core: I=5/2 axial {static(L22):.5f}, I=1 axial {core1:.5f}")
print(f"eta = {eta}: levels/(hbar wQ) =", np.round(le, 4))
print(f"eta = {eta}: w1:w2:w3 = 1 : {(le[2]-le[1])/(le[1]-le[0]):.4f} : {(le[2]-le[0])/(le[1]-le[0]):.4f}")
print(f"eta = {eta}: hard core = {core_eta:.5f}")
print("ALL CHECKS PASSED")
```

Output:

```
inputs: Q = 0.5 b, Vzz = 5.0e+21 V/m^2, tau = 100 ns
levels E/(hbar wQ), |m|=1/2,3/2,5/2: [-8. -2. 10.]
Tr|raw tensor|^2 for q=0,1,2: [336, 224, 224]
|<m+1|{Iz,I+}|m>|^2: [80, 32, 0, 32, 80]
|<m+2|I+^2|m>|^2: [40, 72, 72, 40]
weight from |q|=0 at 0,w0,2w0,3w0: [1/5, 0, 0, 0]
weight from |q|=1 at 0,w0,2w0,3w0: [0, 4/35, 2/7, 0]
weight from |q|=2 at 0,w0,2w0,3w0: [0, 9/35, 0, 1/7]
G22 amplitudes s0..s3 (exact): [1/5, 13/35, 2/7, 1/7]  times 35: [7, 13, 10, 5]
G22 amplitudes, Fourier of powder sum: [0.2      0.371429 0.285714 0.142857]
G44 amplitudes (exact): [1/9, 5/21, 2/7, 23/63]
eQVzz = 250.00 neV
nuQ = 60.450 MHz, wQ = 9.4954 Mrad/s
w1,w2,w3 = 56.973, 113.945, 170.918 Mrad/s
w0/2pi = 9.0675 MHz, period = 110.284 ns
gamma1 weights, m=1/2,3/2,5/2 (mean 1): [6/7, 27/28, 33/28]
gamma2 weights, m=1/2,3/2,5/2 (mean 1): [1, 2, 0]
F2(gamma1) = 0.13363, F2(gamma2) = -0.53452
cascade 7/2-5/2-1/2: A22 = -1/14 = -0.07143, A44 = 0
cascade 1/2-5/2-1/2: A22, A44 = (2/7, 8/21)
t=  0.000 ns w0t=0.0000 rad G22=+1.00000 W180=0.92857 W90=1.03571 R=-0.07143
t= 10.000 ns w0t=0.5697 rad G22=+0.61251 W180=0.95625 W90=1.02188 R=-0.04375
t= 20.000 ns w0t=1.1395 rad G22=+0.03204 W180=0.99771 W90=1.00114 R=-0.00229
t= 26.751 ns w0t=1.5241 rad G22=-0.08708 W180=1.00622 W90=0.99689 R=+0.00622
t= 55.142 ns w0t=3.1416 rad G22=-0.02857 W180=1.00204 W90=0.99898 R=+0.00204
t=110.284 ns w0t=6.2832 rad G22=+1.00000 W180=0.92857 W90=1.03571 R=-0.07143
minimum: cos(w0 t) = 0.04673, t = 26.751 ns, G22 = -0.08708
short-time coefficient of (w0 t)^2: 1.40000
w0*tau = 5.6973
integrated terms n=0..3: [0.2     0.0111  0.00218 0.00049]
time-integrated G22 = 0.21377 (quadrature 0.21377)
hard core: I=5/2 axial 0.20000, I=1 axial 0.60000
eta = 0.5: levels/(hbar wQ) = [-8.7952 -1.3454 10.1407]
eta = 0.5: w1:w2:w3 = 1 : 1.5418 : 2.5418
eta = 0.5: hard core = 0.23733
ALL CHECKS PASSED
```
